# Zero net charge and inverse-cube tail induced in a gapped polarizable sheet

## What has to be decided

A calculation of a charged trap near a two-dimensional channel may need a value for the $q=0$ component of the charge induced in the channel, or a radius at which to cut a real-space grid. For a gapped sheet without free carriers the $q=0$ component is zero. A disc of finite radius $R$ nevertheless contains a nonzero induced charge, which falls only as $1/R$ at large $R$ when no gate is nearby; beyond the distance to a grounded gate it falls faster. This remainder is physical and should not be removed by rescaling the density. With free carriers and no gate the $q=0$ component is minus the source charge instead, so its value must be chosen to suit the sheet.

## Model and result

The algebra uses atomic units with Gaussian electrostatics. A static point charge $Q$ sits at $z=-d$. The sheet is the plane $z=0$, infinite and flat. The half-space $z<0$ has permittivity $\varepsilon_1$ and $z>0$ has $\varepsilon_2$. The sheet responds linearly, locally and in its plane,

$$\mathbf P=-\alpha\nabla\phi ,$$

where $\phi$ is the total potential at $z=0$, $\nabla$ acts in the plane and $\alpha$ is finite. Define

$$\kappa=\frac{\varepsilon_1+\varepsilon_2}{2},\qquad \lambda=\frac{2\pi\alpha}{\kappa}.$$

Both $\alpha$ and $\lambda$ are lengths. The density $\sigma(r)$ is the sheet's own bound charge; polarization charge of the half-spaces acts through $\kappa$ and is not counted in it. The claims are

$$\int\sigma\,d^2r=0,\qquad r^3\sigma(r)\to\frac{Q\lambda}{2\pi}\quad(r\to\infty).$$

The word "undoped" is not a sufficient condition: an undoped sheet with gapless Dirac bands has no finite $\alpha$ at long wavelength and violates both claims, as shown below.

## Density in Fourier space

Bound charge is $\sigma=-\nabla\cdot\mathbf P=\alpha\nabla^2\phi$. With $f(\mathbf r)=\int\frac{d^2q}{(2\pi)^2}e^{i\mathbf q\cdot\mathbf r}f(q)$, this becomes

$$\sigma(q)=-\alpha q^2\phi(q).\tag{1}$$

A second relation follows from the boundary conditions. Away from charges, $\partial_z^2\phi=q^2\phi$. The source alone in medium 1 gives $Ae^{-q|z+d|}$. The jump of $\varepsilon_1\partial_z\phi$ across it is $-2q\varepsilon_1A=-4\pi Q$, so $A=2\pi Q/(\varepsilon_1q)$. Hence

$$\phi=Ae^{-q(z+d)}+Ce^{qz}\ \ (-d<z<0),\qquad \phi=Ge^{-qz}\ \ (z>0).$$

Continuity at $z=0$ gives $C=G-Ae^{-qd}$. The jump condition $\varepsilon_2\phi'(0^+)-\varepsilon_1\phi'(0^-)=-4\pi\sigma$ reads

$$-\varepsilon_2qG-\varepsilon_1q\left(C-Ae^{-qd}\right)=-4\pi\sigma .$$

Inserting $C$ and then $A$,

$$(\varepsilon_1+\varepsilon_2)qG=4\pi\sigma+2\varepsilon_1qAe^{-qd}=4\pi\left(\sigma+Qe^{-qd}\right).$$

Since $G$ is the potential in the sheet,

$$\phi(q)=\frac{2\pi}{\kappa q}\left[Qe^{-qd}+\sigma(q)\right].\tag{2}$$

Putting (2) into (1) gives $\sigma=-\lambda q\,(Qe^{-qd}+\sigma)$, and therefore

$$\sigma(q)=-Q\frac{\lambda q}{1+\lambda q}e^{-qd}
=-Qe^{-qd}+\frac{Qe^{-qd}}{1+\lambda q}.\tag{3}$$

## Density in real space

Setting all permittivities to one in the source solution shows that $2\pi e^{-qa}/q$ is the transform of $1/\sqrt{r^2+a^2}$. Applying $-\partial/\partial a$ to both and dividing by $2\pi$ gives the pair

$$e^{-qa}\ \leftrightarrow\ K_a(r)=\frac{a}{2\pi(r^2+a^2)^{3/2}}.\tag{4}$$

The denominator in (3) is removed by $\frac1{1+\lambda q}=\int_0^\infty e^{-t(1+\lambda q)}dt$. With $a=d+\lambda t$,

$$\boxed{\sigma(r)=Q\left[-K_d(r)+\int_0^\infty e^{-t}K_{d+\lambda t}(r)\,dt\right]}\tag{5}$$

The first term is the density that a perfect conductor would carry. The second is a broader cloud of the source's sign. Formula (5) suits implementation for $d>0$: it has no oscillating integrand, and its weight decays exponentially.

## Zero total and the charge inside a disc

The integral of one kernel over a disc is

$$\int_0^R2\pi rK_a\,dr=\left[-\frac{a}{\sqrt{r^2+a^2}}\right]_0^R=1-\frac{a}{\sqrt{R^2+a^2}}.$$

Each kernel is positive and integrates to one over the plane, so $\int|\sigma|\,d^2r\le2|Q|$. The total is thus independent of the order of integration, and it is $-Q+Q\int_0^\infty e^{-t}dt=0$.

For a finite disc the constant parts cancel:

$$Q_{\rm in}(R)=Q\left[\frac{d}{\sqrt{R^2+d^2}}-\int_0^\infty e^{-t}\frac{a}{\sqrt{R^2+a^2}}dt\right].\tag{6}$$

The function $a/\sqrt{R^2+a^2}$ increases with $a$, and $a>d$ for $t>0$. Every finite disc therefore holds charge opposite to $Q$. Multiplying (6) by $R$ and letting $R\to\infty$, where $aR/\sqrt{R^2+a^2}\le a$ permits the limit under the integral, gives

$$RQ_{\rm in}(R)\to Q\left[d-(d+\lambda)\right]=-Q\lambda .$$

A grid cut at large $R$ should return $-Q\lambda/R$, not zero.

## The tail, with bounds

From (5),

$$\frac{2\pi r^3\sigma}{Q}=-d\left(1+\frac{d^2}{r^2}\right)^{-3/2}+\int_0^\infty e^{-t}a\left(1+\frac{a^2}{r^2}\right)^{-3/2}dt .$$

The function $(1+y)^{-3/2}$ is convex, so for $y\ge0$ it lies between its tangent $1-\tfrac32y$ and $1$. Write $\langle f\rangle=\int_0^\infty e^{-t}f\,dt$. Since $\langle t^n\rangle=n!$,

$$\langle a\rangle=d+\lambda,\qquad \langle a^3\rangle=d^3+3d^2\lambda+6d\lambda^2+6\lambda^3 .$$

Using the appropriate bound in each term,

$$\lambda-\frac{3\langle a^3\rangle}{2r^2}\ \le\ \frac{2\pi r^3\sigma}{Q}\ \le\ \lambda+\frac{3d^3}{2r^2}.\tag{7}$$

Both sides tend to $\lambda$, which proves the tail and its sign. Keeping the term $-\tfrac32y$ in both parts gives the first correction $-\tfrac32(\langle a^3\rangle-d^3)/r^2$. Division by $\lambda$ yields

$$\sigma(r)=\frac{Q\lambda}{2\pi r^3}\left[1-\frac{9}{r^2}\left(\frac{d^2}{2}+d\lambda+\lambda^2\right)+O(r^{-4})\right].\tag{8}$$

The physical origin is visible from the distant potential, $\phi\simeq Q/(\kappa r)$. Its planar Laplacian is

$$\frac1r\frac{d}{dr}\left(r\frac{d}{dr}\frac{Q}{\kappa r}\right)=\frac{Q}{\kappa r^3},$$

and multiplication by $\alpha$ gives $Q\lambda/(2\pi r^3)$. Equivalently, a positive source displaces positive charge outward through a circle by the amount $2\pi R\,\alpha Q/(\kappa R^2)=Q\lambda/R$. This amount falls with $R$, so each distant ring receives more than it passes on.

## One change of sign, and the case $d=0$

For $d>0$, multiply (5) by $2\pi(r^2+d^2)^{3/2}/Q$:

$$-d+\int_0^\infty e^{-t}a\left(\frac{r^2+d^2}{r^2+a^2}\right)^{3/2}dt .$$

The ratio in brackets equals $1-(a^2-d^2)/(r^2+a^2)$ and rises with $r$. The expression therefore rises strictly, from $-d+d^3\langle a^{-2}\rangle<0$ at $r=0$ to $\lambda>0$ at infinity. The density changes sign once.

When the charge lies in the plane, $K_d$ narrows to a delta function and

$$\sigma(r)=-Q\delta^2(\mathbf r)+Q\int_0^\infty e^{-t}K_{\lambda t}(r)\,dt .$$

The delta function cancels the source completely at its own position, and the cloud carries the full charge $Q$. It spreads widely: 46 percent of its charge lies within $\lambda$ and 90 percent within $10\lambda$. An implementation should treat the delta function separately.

## Why the gap matters

Let a general static sheet respond as $\sigma(q)=-\Pi(q)\phi(q)$. The steps leading to (3) give

$$\sigma(q)=-Qe^{-qd}\frac{s}{1+s},\qquad s=\frac{2\pi\Pi(q)}{\kappa q}.\tag{9}$$

The total is fixed by how $\Pi$ behaves at small $q$. Dirac bands with energies $\pm E$, $E=\sqrt{v^2k^2+\Delta^2}$, show the difference. For filled valence bands of independent electrons moving in the self-consistent potential, second-order perturbation theory gives, per spin-valley flavour,

$$\Pi=2\int\frac{d^2k}{(2\pi)^2}\,\frac{\tfrac12(1-\mathbf n_+\cdot\mathbf n_-)}{E_++E_-}.$$

Here $\mathbf n=(v\mathbf k,\Delta)/E$ is the pseudospin direction, taken at $\mathbf k_\pm=\mathbf k\pm\mathbf q/2$. The numerator is the squared overlap of a valence state with a conduction state.

**With a gap.** The numerator is $\tfrac14|\mathbf n_+-\mathbf n_-|^2$. Moving along $\mathbf k$ turns $\mathbf n$ at the rate $v\Delta/E^2$; moving across $\mathbf k$ turns it at the rate $v/E$. Averaging over directions gives $\tfrac18q^2v^2(1/E^2+\Delta^2/E^4)$ at small $q$. With $k\,dk=E\,dE/v^2$,

$$\Pi\simeq\frac{q^2}{16\pi}\int_\Delta^\infty\left(\frac1{E^2}+\frac{\Delta^2}{E^4}\right)dE=\frac{q^2}{12\pi\Delta}.$$

This has the form $\alpha q^2$, so $s\to0$ and the total is zero.

**Without a gap.** Use elliptic coordinates, in which $k_\pm=\tfrac q2(\cosh\mu\pm\cos\nu)$ and $d^2k=k_+k_-\,d\mu\,d\nu$. Then

$$k_+k_--\mathbf k_+\cdot\mathbf k_-=\tfrac12\left[q^2-(k_+-k_-)^2\right]=\tfrac12q^2\sin^2\nu ,$$

and $k_++k_-=q\cosh\mu$. Hence

$$\Pi=\frac{q}{8\pi^2v}\int_0^{2\pi}\sin^2\nu\,d\nu\int_0^\infty\frac{d\mu}{\cosh\mu}=\frac{q}{8\pi^2v}\cdot\pi\cdot\frac\pi2=\frac{q}{16v}.$$

Now $s$ is constant. The induced density is $-Q\frac{s}{1+s}K_d(r)$, with a nonzero total and a tail opposite in sign to the source. For four flavours, $v=10^6$ m/s and $\kappa=2.5$, the total is $-0.579\,e$ for a source of $+1\,e$, within this model at zero temperature. At 300 K thermally excited carriers add to the screening gradually: the ratio $\sigma(q)/(Qe^{-qd})$ is $-0.61$ at $1/q=5$ nm, $-0.69$ at 10 nm and $-0.95$ at 100 nm, and the total tends to $-1\,e$.

**Free carriers.** A nondegenerate density $n$ adds $n/k_BT$ to $\Pi$, so $s\to\infty$ as $q\to0$ and the total becomes $-Q$. Carrier screening sets in beyond the length

$$L=\frac{\kappa k_BT}{2\pi e^2n}.\tag{10}$$

The value $-0.9999\,e$ in the numerical output is taken at $q=10^{-6}$ nm$^{-1}$, slightly short of this limit.

## Example: oxide trap below a MoS$_2$ monolayer

The parameters are rough typical values: $2\pi\alpha=4$ nm, $\varepsilon_1=4$ for the oxide, $\varepsilon_2=1$ above, and a trap of charge $+1\,e$ at $d=1$ nm from the sheet's mid-plane. Then $\kappa=2.5$ and

$$\lambda=\frac{4.0}{2.5}=1.6\ {\rm nm}=16\ \text{Å},\qquad \frac{Q\lambda}{2\pi}=0.255\ e\,{\rm nm}=2.55\ e\,\text{Å}.$$

The density is $-0.110\ e/{\rm nm}^2$ directly above the trap and changes sign at $2.49$ nm ($24.9$ Å). The disc inside that radius holds $-0.278\,e$, the largest magnitude that any disc centred above the trap can hold. The rest of the plane holds $+0.278\,e$.

The correction coefficient in (8) is $9(0.5+1.6+2.56)=41.9$ nm$^2$. At 30 nm it predicts a reduction of $41.9/900=4.7$ percent relative to the pure inverse-cube law; the full density is 4.4 percent below that law. At 10 nm the density is $0.72$ of the law, so the tail is a poor substitute there, although the sign is already correct. At 100 nm the ratio is $0.996$.

The charge within 10 nm is $-0.143\,e$, against $-\lambda/R=-0.16\,e$ from the leading term. Within 100 nm it is $-0.016\,e$, in agreement with that term.

## What a real device changes

The example resembles the off state of a laboratory transistor on thick oxide. It assumes that no residual carriers are present. At 300 K, (10) gives $L=71$ nm for $10^{10}$ cm$^{-2}$ and $0.71$ nm for $10^{12}$ cm$^{-2}$, a density reached in a conducting channel. The second value is shorter than both the mean carrier spacing (10 nm) and the thermal wavelength (6 nm for a mass of $0.5\,m_e$), so it indicates strong screening but is not a literal screening length. Even in the first case the tail is lost well inside $L$. For $r$ below $L$ but well above $d$ and $\lambda$, the potential is still roughly $Q/(\kappa r)$, and the carriers respond with a density of about $-Q/(2\pi Lr)$. This outweighs the tail $Q\lambda/(2\pi r^3)$ beyond $r=\sqrt{\lambda L}$, which is 11 nm for $10^{10}$ cm$^{-2}$. The pure inverse-cube law is not yet accurate at that distance, so neither density leaves a range in which it can be seen. Without a gate, the total moves from zero to $-1\,e$ in both cases. These estimates are only guides: the trap potential in the sheet reaches $0.29$ eV, or 11 times $k_BT$, so carriers near it respond nonlinearly. Thermal carriers across a 2 eV gap, of order $10^{-4}$ cm$^{-2}$, are negligible.

A grounded gate keeps $\phi(q\to0)$ finite, so (1) still gives zero total. For a gate 300 nm below the sheet, the density at fixed $r$ changes by 0.04 percent at 30 nm, by 1.3 percent at 100 nm and by 18 percent at 300 nm, relative to the ungated sheet. The change is an increase. Its sign can be understood for uniform permittivity and negligible sheet screening: an image $-Q$ at distance $b$ from the sheet adds a density proportional to

$$-\nabla^2\frac{Q}{\sqrt{r^2+b^2}}=Q\frac{2b^2-r^2}{(r^2+b^2)^{5/2}},$$

which has the source's sign for $r<\sqrt2\,b$. Farther out it cancels the leading $Q/r^3$, leaving $9Q(b^2-d^2)/(2r^5)$. The inverse-cube law therefore needs $r$ well below the gate distance as well as well above $d$ and $\lambda$. A gate only a few nanometres away leaves no such range.

The remaining corrections concern the near field. They are estimated at $q=1/d$ or at the strongest field:

- Spreading the sheet charge uniformly over 0.6 nm, in the same surrounding $\kappa$, changes $\sigma(q)$ by about 12 percent through the denominator of (3); averaging the source potential over the layer is a smaller effect, of relative order $q^2$, and is left out of this figure. The density directly above the trap depends on larger $q$ and is more sensitive: with both effects it goes from $-0.110$ to about $-0.17\ e/{\rm nm}^2$, or $-0.18\ e/{\rm nm}^2$ if the charge may redistribute across the layer.
- The wavevector dependence of $\alpha$ in the two-band model, with half-gap 1 eV and mass $0.5\,m_e$, lowers that model's $\alpha$ by 1.5 percent at $q=1/d$. The model supplies only about a quarter of the $\alpha$ used here, so this figure does not bound the effect in the real layer.
- The largest in-plane field is $0.64$ MV/cm. The nonlinear parameter $(eF\hbar v/\Delta^2)^2$ is then of order 0.1 percent.
- The band bending of $0.29$ eV is well below the gap, so the valence edge at one place stays below the conduction edge at any other.
- The oxide surface lies below the mid-plane, by at least $s=0.3$ nm for this layer. For a thin sheet in vacuum at height $s$ above the oxide, $\lambda q$ in the denominator of (3) becomes $2\pi\alpha q\,(1-0.6\,e^{-2qs})$, which lowers the magnitude of $\sigma(q)$ by 29 percent at $q=1/d$. At this wavevector it is larger than the thickness correction, which it partly cancels; directly above the trap, thickness matters more. For a uniform layer 0.6 nm thick resting on the oxide and polarizable only in its plane, the density above the trap is about $-0.14\ e/{\rm nm}^2$ and the sign changes near 2.6 nm. An out-of-plane permittivity of 3 to 6 in the layer shifts these values to between $-0.18$ and $-0.19\ e/{\rm nm}^2$ and to 2.3–2.2 nm, so the near field depends on the layer model. The tail coefficient is again unchanged: the oxide offset first alters $\sigma(q)$ at order $q^3$, and the out-of-plane response adds a term of order $q^2$, which has no inverse-power tail.

The first two leave the tail coefficient unchanged. Thickness replaces $\lambda q$ in the denominator of (3) by $\lambda q(1-qh/3+\dots)$, where $h/3$ is the mean separation of two points in a layer of thickness $h$; a correction to $\alpha$ of order $q^2$ multiplies the leading $q$. Both first alter $\sigma(q)$ at order $q^3$. Three derivatives of (4) with respect to $a$, taken at $a=0$ for $r>0$, show that $q^3$ corresponds to $9/(2\pi r^5)$, which is weaker than the inverse-cube tail.

## Numbers as computed

```
INPUTS (rough typical values, MoS2 monolayer on oxide)
2 pi alpha = 4.0 nm; alpha = 0.6366 nm
eps1 = 4.0, eps2 = 1.0, kappa = 2.50
trap distance d = 1.0 nm, charge +1 e
gap = 2.0 eV, band mass = 0.5 m_e
spin-valley flavours = 4
temperature = 300 K, kT = 0.02585 eV
e^2 (Gaussian) = 1.43996 eV nm
MAIN RESULTS
lambda = 1.600 nm = 16.00 angstrom
tail coefficient = 0.2546 e nm = 2.546 e angstrom
sign-change radius = 2.492 nm = 24.92 angstrom
charge inside that radius = -0.2780 e
charge outside that radius = 0.2780 e
integrated total, absolute value = 2.8e-15 e
next-term coefficient = -41.94 nm^2
density at 0 nm = -1.0989e-01 e/nm^2
density at 1 nm = -2.8536e-02 e/nm^2
density at 10 nm = 1.8382e-04 e/nm^2
density at 30 nm = 9.0203e-06 e/nm^2
density at 100 nm = 2.5359e-07 e/nm^2
density / tail law at 10 nm = 0.7219
density / tail law at 30 nm = 0.9564
density / tail law at 100 nm = 0.9958
charge within 10 nm = -0.14288 e
charge within 100 nm = -0.01598 e
CONDITIONS AND NEGLECTED EFFECTS
gapless sheet: hbar v = 0.6582 eV nm (v = 1e6 m/s)
gapless sheet, total induced = -0.579 e
sheet with free carriers, total = -0.9999 e
thermal carriers = 1.7e-04 cm^-2
screening length at 1e+10 cm^-2 = 71.43 nm
screening length at 1e+12 cm^-2 = 0.71 nm
gate depth = 300 nm
gated / ungated density at 30 nm = 1.0004
gated / ungated density at 100 nm = 1.0126
gated / ungated density at 300 nm = 1.1780
sheet thickness = 0.6 nm
thickness effect at q = 1/d: 11.9 percent
two-band hbar v = 0.3904 eV nm
nonlocal alpha at q = 1/d: -1.50 percent
largest in-plane field = 0.643 MV/cm
nonlinear response, order of = 0.06 percent
band bending at trap = 0.2907 eV
band bending / gap = 0.145
band bending / kT = 11.2
```
